# Why GW band edges repair semilocal Si/SiO2 band offsets

**Q.** A semilocal calculation puts the valence offset at my Si/SiO2 interface far too low. I am told to keep its potential lineup and add GW corrections from two separate bulk calculations. Why may I trust half of a calculation whose other half is wrong?

**A.** The two halves answer different questions. Let $A$ be the small-gap side and $B$ the oxide, and let $\bar V$ be the electrostatic energy of an electron averaged over a bulk cell. Write each valence edge as $E_v=\bar V+e_v$, where $e_v$ comes from a bulk calculation. The valence offset is then

$$\mathrm{VBO}=E_v^A-E_v^B=e_v^A-e_v^B-L,\qquad L=\bar V_B-\bar V_A .$$

The interface enters through $L$ alone. In Gaussian units, let $n(z)$ be the smoothed electron number density minus the number density of compensating core charges. The charge density is $-en$ and the electron's energy is $V=-e\phi$, so Poisson's equation $\phi''=-4\pi(-en)$ gives $\bar V''=-4\pi e^2n$. With no field deep in $A$, two integrations give

$$L=-4\pi e^2\int_{z_A}^{z_B}(z_B-z)\,n\,dz=4\pi e^2\int_{z_A}^{z_B} z\,n\,dz .$$

The $z_B$ term drops out because the interface is neutral. No eigenvalue appears, so a theory with poor eigenvalues but a good density gives a good $L$.

**Q.** What error remains if I add the bulk corrections?

**A.** Let $\delta_v=e_v^{\rm qp}-e_v^{\rm loc}$ be the correction from the local theory to the quasiparticle theory, both measured from the same $\bar V$. Then

$$\mathrm{VBO}_{\rm add}=\mathrm{VBO}_{\rm loc}+\delta_v^A-\delta_v^B
=e_v^{A,\rm qp}-e_v^{B,\rm qp}-L_{\rm loc}.$$

Subtracting $\mathrm{VBO}_{\rm qp}=e_v^{A,\rm qp}-e_v^{B,\rm qp}-L_{\rm qp}$ leaves

$$\mathrm{VBO}_{\rm add}-\mathrm{VBO}_{\rm qp}=L_{\rm qp}-L_{\rm loc}.$$

You therefore need the position of each edge, not just the gap. If a gap correction were assigned wholly to the conduction band, the valence offset would not change.

**Q.** But the self-energy is a large operator. Why should it move levels by more than an eV and leave the density almost alone?

**A.** Call the added operator $\Delta=\Sigma-v_{xc}$. To first order a filled state $v$ becomes

$$\psi_v+\sum_{j\ne v}\psi_j\frac{\langle j|\Delta|v\rangle}{\varepsilon_v-\varepsilon_j}.$$

In the density, the terms with $j$ also filled cancel in pairs: exchanging $v$ and $j$ reverses the denominator and leaves the real part of the numerator unchanged. Only empty states $c$ survive. With a factor 2 for spin and 2 from the complex conjugate,

$$\delta n_0=4\,\mathrm{Re}\sum_{v,c}\psi_v^*\psi_c\frac{\langle c|\Delta|v\rangle}{\varepsilon_v-\varepsilon_c}.$$

Level shifts come from diagonal elements, density changes from valence-conduction elements. If the latter vanish, the density is unchanged at any strength, because the filled states mix only among themselves. This holds as long as they remain the lowest levels.

The electrons also screen. Let $G$ turn a density change into electrostatic energy and let $\chi$ be the density response to a potential. With $\Delta$ held fixed, $\delta V=G(\delta n_0+\chi\,\delta V)$, so

$$\delta V=(1-G\chi)^{-1}G\,\delta n_0 .$$

**Q.** Can a bulk gap really open with no interband element?

**A.** It can in a two-site chain. Take atomic planes a distance $a$ apart, with site energies alternating between $-D$ and $+D$ and hopping $-t$. The two neighbours of a site contribute $-t(e^{ika}+e^{-ika})$, so

$$H=\begin{pmatrix}-D&-2t\cos ka\\-2t\cos ka&D\end{pmatrix},\qquad \varepsilon=\pm E,\quad E=\sqrt{D^2+4t^2\cos^2ka}.$$

The gap is $2D$, at $\cos ka=0$. The projector on the filled band is $(1-H/E)/2$, with off-diagonal element $t\cos ka/E$. Transformed back to neighbouring sites, it gives the bond order per spin,

$$\rho=t\left\langle\frac{\cos^2ka}{E}\right\rangle ,$$

where the brackets average over $k$. A nonlocal exchange of strength $K$ on each bond adds $-K\rho$ to the hopping, so $t\to\lambda t$ with $\lambda=1+K\rho/t$. The site density depends on $D/t$ alone. I require both theories to have the same bulk density, so the nonlocal site energies must be $\pm\lambda D$. The whole Hamiltonian is then multiplied by $\lambda$: its eigenvectors stay, its gap grows, and $\delta_v=-(\lambda-1)D=-\delta_c$. A local theory with a perfect bulk density still has the wrong gap.

**Q.** My sample is an interface, where $\lambda$ changes from one side to the other.

**A.** There interband elements appear. For an estimate, let $\mathcal S$ be a bulk correction, diagonal in the bands with values $\delta_v$ and $\delta_c$ taken independent of $k$, and switch it on across the interface with a profile $\theta(z)$:

$$\Delta=\tfrac12(\theta\mathcal S+\mathcal S\theta)\quad\Rightarrow\quad
\langle c|\Delta|v\rangle=\tfrac12(\delta_v+\delta_c)\langle c|\theta|v\rangle .$$

In this form the mid-gap shift $(\delta_v+\delta_c)/2$ drives the dipole, and opposite shifts of the two edges cancel. The form is an assumption. A real interface is sharp and its bonds have a self-energy of their own, so the size of the effect has to be computed.

**Q.** Then compute it.

**A.** I take a periodic stack of 49 planes of $A$, ending on low sites, and 47 of $B$, ending on high sites, with $a=0.20$ nm and one chain per area $S=0.36$ nm². This is a model with chosen parameters, not an ab initio interface.

- For $A$: $D=0.3$, $t=0.4$, $K=1.2$ eV, and the $k$ average gives $\rho=0.278$. Hence $\lambda=1+1.2(0.278)/0.4=1.83$. The gap goes from 0.60 to 1.10 eV, and $\delta_v=-0.25$ eV.
- For $B$: $D=3.0$, $t=2.0$, $K=4.5$ eV and $\rho=0.222$. Hence $\lambda=1.50$. The gap goes from 6.0 to 9.0 eV, and $\delta_v=-1.50$ eV.

Low sites carry cores of charge $+2e$, high sites none. If plane $i$ has $N_i$ excess electrons per chain, Poisson's equation reads $V_{i+1}-2V_i+V_{i-1}=-CN_i$ with $C=4\pi e^2a/S=10.05$ eV. In each theory the short-range site energies are set so that each bulk has its required splitting, $2D$ in the local theory and $2\lambda D$ in the nonlocal one, and their centre is 1.0 eV lower in $B$. They are held fixed during the iteration, and $t$ and $K$ are averaged on the interface bonds. The density and $V$ are iterated to self-consistency by repeated diagonalization, once in the local theory and once with exchange, whose bond orders are iterated too.

The lineups are $L_{\rm loc}=0.394$ and $L_{\rm qp}=0.412$ eV. With edges measured from the site centres,

$$\begin{aligned}
\mathrm{VBO}_{\rm loc}&=-0.30-(-1.0-3.0)-0.394=3.31\ \text{eV},\\
\mathrm{VBO}_{\rm add}&=3.31-0.25+1.50=4.56\ \text{eV},\\
\mathrm{VBO}_{\rm qp}&=-0.55-(-1.0-4.50)-0.412=4.54\ \text{eV}.
\end{aligned}$$

Relative to the self-consistent nonlocal model, the local offset is 1.23 eV too small and the additive one 0.02 eV too large. The conduction offsets are 2.09, 3.34 and 3.36 eV in the same order.

The close agreement depends on the averaged $K$ on the interface bonds. If $K$ there is given the value of $A$ or of $B$ instead, the additive error becomes $-0.74$ or $+0.89$ eV. It also depends on keeping each bulk's site correction $(\lambda-1)D$ up to the last plane: averaging the magnitude of that correction over the two planes at each junction, each plane keeping its sign, makes the error $+0.35$ eV. With the opposite termination, $A$ ending on high sites, the lineups are 0.62 and 0.68 eV and the error is $+0.06$ eV. The model therefore shows what the error consists of, not that it is always small.

**Q.** Is the density truly unchanged, or does its change just happen not to matter?

**A.** It changes, by up to 0.012 electrons on a plane. Moving 0.0099 electrons by one plane spacing would already shift $L$ by $0.0099\,C=0.1$ eV, so this is not negligible in itself. What counts is the first moment of the change, which here is worth 0.018 eV. The first-order formula with screening, with $\Delta$ built from the self-consistent bond orders, gives 0.010 eV (0.003 eV if the local-theory bond orders are used). The rest is of higher order in $\Delta$, so first order identifies the mechanism but is not an accurate estimate here.

If I delete the valence-conduction block of $\Delta$ in the basis of local-theory states, the density stays the same to rounding error. The valence offset, read from the highest filled states that reach each layer's centre, is then 4.57 eV. The large correction survives without any density change.

**Q.** When would the recipe fail?

**A.** Whenever the self-energy changes the interface dipole. Exchange on the interface bonds can do this, as the change of $K$ there showed. A difference between the mid-gap corrections can do it too. Suppose the quasiparticle theory also shifts both edges of $B$ by the same energy $U$. For a slow variation in one material, the electrons polarize as if in a field $(U'+V')/e$, while the electrostatic field is $V'/e$. With no free charge the displacement vanishes:

$$V'+(\epsilon-1)(U'+V')=0\quad\Rightarrow\quad V=-\left(1-\frac1\epsilon\right)U .$$

For the chain, define $\tan\vartheta=2t\cos ka/D$. The interband position element is $\tfrac12|d\vartheta/dk|=Dta|\sin ka|/E^2$, and the energy denominator is $2E$. Second-order perturbation theory gives a polarizability $2e^2|z_{cv}|^2/(2E)$ per spin. Doubling for spin and dividing by the cell volume $2aS$ gives

$$\epsilon=1+C\,D^2t^2\left\langle\frac{\sin^2ka}{E^5}\right\rangle .$$

Inversion about a site makes the charge transfer equal on both bonds of the cell, so no local-field correction enters at long wavelength. In the local theory $\epsilon=10.1$ for $A$ and 1.41 for $B$, so slow steps would be screened by 90% and 29%. In the nonlocal theory the larger gap alone, with the exchange held fixed, lowers the fractions to 83% and 21%. When the bond orders respond as well they rise to 95% and 32%, which corresponds to $\epsilon=18$ for $A$, well above silicon's 11.7. This enhancement is a property of the model's bond exchange.

At the sharp junction, repeating the nonlocal calculation with $U=\pm0.5$ eV on $B$ gives a mean screened fraction of 64% (48% if the exchange is held fixed). For $U=+0.5$ eV the additive rule predicts $4.56-0.50=4.06$ eV, while self-consistency gives 4.35 eV. The error is now $-0.29$ eV. The small error found before thus depends on the choices made, among them equal mid-gap corrections, averaged exchange on the interface bonds and bulk site corrections up to the edge planes.

**Q.** Would a one-shot GW calculation of the whole interface reveal this?

**A.** Not if it keeps the semilocal density. Then $L_{\rm qp}=L_{\rm loc}$ by construction, and agreement with the additive rule says nothing about the dipole. The density must be updated.

**Q.** And if the interface bonding or the semilocal density is off?

**A.** Scaling the interface hopping by 0.8 or 1.2, with both theories recomputed, moves the self-consistent offset to 5.01 or 4.10 eV. The additive error is then $-0.03$ or $+0.07$ eV. With the mid-gap corrections and interface self-energy chosen here, a 20% change in the interface hopping matters much more than the additive approximation. Bulk GW corrections contain no information about the interface, so they cannot repair a wrong atomic structure there. Making the local site splittings 5% too small raises $L$ by 0.04 eV. With the corrected edges held fixed relative to $\bar V$, the valence offset falls by that amount.

**Q.** How does this compare with my oxide?

**A.** Rough values for Si/SiO2 are gaps of 1.1 and 9 eV, a valence offset between 4 and 5 eV and a conduction offset a little above 3 eV. I chose the parameters to land in that regime, so the resemblance is not evidence. The model oxide polarizes too little: its $\epsilon$ of 1.4 compares with roughly 2 for silica at optical frequencies. In-plane dispersion, oxide disorder and the energy dependence of the self-energy are absent.

Devices also break the flat-band, rigid-lattice assumption. At $F=8$ MV/cm, high but below a rough breakdown field of 10 MV/cm, an electron at distance $x$ from an ideal conducting plane has energy $-e^2/(4\epsilon_{\rm ox}x)-eFx$. Its maximum lies $\sqrt{e^2(eF)/\epsilon_{\rm ox}}$ below the flat-band barrier, which is 0.72 eV for $\epsilon_{\rm ox}=2.2$. That would cut the 3.36 eV barrier to 2.64 eV. Silicon is a dielectric and forms a weaker image: with a dielectric constant of 11.7 the lowering is 0.60 eV. For lattice motion, I assume zero-point gap narrowings of 0.06 eV in $A$ and 0.30 eV in $B$, with phonon energies $\hbar\omega$ of 0.06 and 0.13 eV. Multiplying by $\coth(\hbar\omega/2k_BT)$ gives 0.07 and 0.30 eV at 300 K. The valence offset takes whatever share falls on the valence edges. With no field inside the 9.8 nm layer, confinement, $\hbar^2\pi^2/(2m^*w^2)$, is at most 0.02 eV for rough silicon masses of 0.19 and 0.92 $m$. An oxide field of 8 MV/cm also bends the bands in the silicon. Carriers are then held in a much narrower well, and their lowest level rises by a few tenths of an eV above the band edge at the interface.

**Q.** Does an eV in the offset matter for leakage?

**A.** Very much. For a triangular barrier of height $\Phi$, the tunnelling exponent is

$$2\int_0^{\Phi/eF}\frac{\sqrt{2m^*(\Phi-eFx)}}{\hbar}\,dx=\frac{4\sqrt{2m^*}\,\Phi^{3/2}}{3\hbar eF}.$$

This needs an oxide thicker than $\Phi/eF$, here 4.2 nm. With a rough oxide mass of $0.5\,m$, the same field, electrons starting at the band edge and no image lowering, the local, additive and self-consistent conduction offsets give 18.3, 36.9 and 37.2. The local barrier overestimates the transmission by a factor of about $e^{19}$, the additive one by about $e^{0.3}\approx1.3$, both relative to the self-consistent model with averaged interface exchange. If the field raises the starting level by 0.3 eV, all three exponents fall and the first factor becomes about $e^{18}$.
